Interface-State Density from Paired Low- and High-Frequency Capacitance Curves

**Three equal capacitors**

Take a metal–oxide–semiconductor capacitor at one gate bias, and suppose that three capacitances per area happen to be equal: that of the oxide, C_ox, that of the semiconductor, C_s, and that of the traps at the interface, C_it. Call the common value C. The traps and the semiconductor both store charge in response to the potential at the interface, so they are in parallel. The oxide is in series with the pair.

A slow signal lets the traps fill and empty, and it sees C in series with 2C, which is 2C/3. A fast signal leaves them frozen, and it sees C in series with C, which is C/2. The naive estimate of the trap capacitance is the difference of the two readings:

2C/3 − C/2 = C/6.

The true answer is C. The naive estimate is six times too small because part of the applied signal drops across the oxide, and that part differs between the two measurements. The cure is to undo the series connection for each reading before subtracting:

1/(3/(2C) − 1/C) − 1/(2/C − 1/C) = 2C − C = C.

For general values the naive difference is

C_LF − C_HF = C_ox(C_s + C_it)/(C_ox + C_s + C_it) − C_ox C_s/(C_ox + C_s).

Over the common denominator the numerator is C_ox[(C_s + C_it)(C_ox + C_s) − C_s(C_ox + C_s + C_it)]. All terms in the bracket cancel except C_it C_ox, so

C_LF − C_HF = C_it · C_ox²/[(C_ox + C_s + C_it)(C_ox + C_s)].

The factor after C_it tends to one for a very thin oxide, where C_ox dominates, and to zero for a very thick one. Removing the oxide from a reading C means forming

X = 1/(1/C − 1/C_ox) = C C_ox/(C_ox − C), and then C_it = X_LF − X_HF.

This repairs the arithmetic. It leaves open what C_it says about the traps, which energy each bias probes, and when "slow" and "fast" are good descriptions.

**Why the circuit holds**

Consider n-type silicon with donor density N, fully ionized, and carriers dilute enough for Boltzmann statistics. Let ψ be the band bending at the surface, positive when electrons accumulate. Let V be the gate voltage, with work-function difference and fixed oxide charge set to zero; constant values of these would only shift V. The gate charge balances the semiconductor charge Q_s and the trap charge Q_it:

−(Q_s + Q_it) = C_ox(V − ψ).

Define C_s = −dQ_s/dψ and C_it = −dQ_it/dψ. Differentiating with respect to V gives

(C_s + C_it) dψ/dV = C_ox(1 − dψ/dV), so dψ/dV = C_ox/(C_ox + C_s + C_it).

The slow capacitance is the derivative of the gate charge, the left side of this balance. It is therefore C_ox in series with C_s + C_it. For the fast curve the steady bias is still an equilibrium bias, with the same ψ at the same V, and only the small signal is too quick for the traps. This pairing is essential: if the bias sweep of the fast curve outruns the traps, the two readings at one V belong to different ψ.

**What the trap capacitance measures**

Let D(E′) be the trap density per area and energy, with E′ in eV from the intrinsic level at the surface. On the same scale the surface Fermi energy is

E = ψ + φ_B, φ_B = θ ln(N/n_i), θ = kT/q,

where n_i is the intrinsic density and volts and eV share their numerical values. A trap is occupied with probability f = 1/(1 + exp((E′ − E)/θ)). A spin degeneracy factor g in front of the exponential is taken as absorbed in E′; it displaces the level by θ ln g, which is ±18 meV for g = 2 or 1/2. With E′ so defined, donor-like or acceptor-like character changes Q_it by a constant, so Q_it = constant − q∫D f dE′. Since df/dE = f(1 − f)/θ,

C_it/q = ∫ D(E′) f(1 − f)/θ dE′.

Thus the measurement returns a thermal average of D, not D itself. Put E′ = E + θx. The weight becomes w(x) = eˣ/(1 + eˣ)², which is even and has unit area. Its second moment follows from expanding w in powers of e⁻ˣ for x > 0:

∫x²w dx = 2 Σ (−1)ⁿ⁺¹ n · 2/n³ = 4 Σ (−1)ⁿ⁺¹/n² = π²/3.

The standard deviation of the kernel is therefore πθ/√3, or 47 meV at 300 K. For D smooth on this scale, a Taylor expansion to second order gives

D_avg = D + (π²/6)θ²D″ + …, hence D ≈ D_avg − (π²/6)θ²D_avg″.

Replacing D″ by D_avg″ changes only terms of fourth order in θ. The correction needs a second derivative of the data, so it amplifies noise.

For D proportional to cosh(E/E₀) the average can be done in closed form. With a = θ/E₀ < 1 and s = eˣ/(1 + eˣ), we have ds = w dx and eˣ = s/(1 − s), so

∫e^(ax) w dx = ∫₀¹ sᵃ(1 − s)⁻ᵃ ds = Γ(1 + a)Γ(1 − a) = πa/sin(πa).

The same holds for −a, so the whole cosh is multiplied by this factor. The integral runs over all energies; a finite gap changes it negligibly when E is many θ/(1 − a) from the band edges, since the integrand decays as e^(−(1 − a)x).

**Finding the energy axis**

The slow curve also contains the energy scale. Since C_LF = C_ox(1 − dψ/dV),

dψ/dV = 1 − C_LF/C_ox.

Integration over V gives ψ up to a constant. One might fix the constant in accumulation, but there the bending keeps creeping with bias (by about 80 mV between +0.5 and +1.8 V in the device below) and the electron gas may be degenerate. Depletion is better, because for doping that is uniform in depth the fast curve there has a known law.

With electrons and donors alone, the local potential u in units of θ obeys

d²u/dx² = (eᵘ − 1)/L², L² = ε_sθ/(qN),

where x is now depth, ε_s the permittivity of silicon and L the Debye length. Multiplying by 2du/dx and integrating from the neutral bulk gives

(du/dx)² = (2/L²)(eᵘ − 1 − u).

By Gauss's law |Q_s| = ε_sθ|du/dx| at the surface. In depletion u is well below −1, eᵘ is negligible, and Q_s = (ε_sθ/L)√(2(−u − 1)), positive because the donors are uncovered. Then C_s = −(1/θ)dQ_s/du = (ε_s/L)/√(2(−u − 1)). Inverting and squaring, with u = ψ/θ,

1/X_HF² = 2(−ψ − θ)/(qε_sN).

A straight line through 1/X_HF² against the integrated bending gives N from its slope. Its zero lies at ψ = −θ, which fixes the constant. The procedure is now complete:

1. Form X_LF and X_HF at each bias, and D_avg = (X_LF − X_HF)/q.
2. Integrate 1 − C_LF/C_ox over V.
3. Fit the depletion line; obtain N and the absolute ψ.
4. Set E = ψ + θ ln(N/n_i).
5. Where noise permits, apply the curvature correction.

**Traps that are not frozen**

Near the conduction band the surface holds many electrons, and traps exchange them quickly. Let σ be the capture cross-section, v the thermal speed and n_s the surface electron density. The occupation changes at the rate σv n_s(1 − f) − e f, and balance at rest fixes the emission rate e = σv n_s(1 − f)/f. A signal δψ at angular frequency ω changes n_s by n_sδψ/θ. Linearizing,

iωδf = σv n_s(1 − f)δψ/θ − (σv n_s + e)δf.

The last bracket equals σv n_s/f. Multiplying by f/(σv n_s) and writing τ = 1/(σv n_s),

δf = [f(1 − f)/(1 + iωτf)] δψ/θ.

The kernel thus acquires the denominator 1 + iωτf. For uniform D, f itself can serve as the integration variable:

C_it(ω) = qD ∫₀¹ df/(1 + iωτf) = C_it ln(1 + iωτ)/(iωτ).

The real part is C_it arctan(ωτ)/(ωτ). This is the share that the fast signal still sees and that subtraction wrongly removes.

The imaginary part is a loss, and it too leaks into the result. Write C_s + C_it(ω) = A − iB. The series capacitance is C_ox − C_ox²/(C_ox + A − iB), and the meter's parallel capacitance C is its real part. So

C_ox − C = C_ox²(C_ox + A)/[(C_ox + A)² + B²].

Because X = C_ox²/(C_ox − C) − C_ox, oxide removal from the capacitance alone returns

X = A + B²/(C_ox + A).

If the conductance is recorded as well, removing the oxide from the complex admittance avoids the second term, but not the unwanted real part in A.

Which traps follow? The real part of 1/(1 + iωτf) is 1/(1 + (ωτf)²), which is one half at f = 1/(ωτ). For ωτ ≫ 1 this f lies in the exponential tail, at E′ = E + θ ln(ωτ). Since n_s = n_i exp(E/θ), the bias cancels:

E′ = θ ln[ω/(σv n_i)].

Traps above this fixed energy follow the fast signal. A tenfold frequency raises it by θ ln 10, or 60 meV at 300 K; a tenfold cross-section lowers it equally.

This model has electron capture only. Traps may also exchange holes with the surface, but without a supply of new holes during a fast cycle this mainly moves charge between places close to the interface, and it is neglected.

The slow curve has the opposite demand. The relaxation rate found above is σv n_s/f, at least σv n_s. At midgap the relaxation time is therefore at most 1/(σv n_i). Below midgap n_s falls and electron exchange slows down. Holes at the surface can reach the traps quickly there, but the total charge at the interface settles only as fast as new holes are supplied or electrons escape, which may take longer than the midgap time. Each bias step must last much longer than the slowest of these processes.

**Holes that look like traps**

Toward the valence band the slow signal also moves holes, while the fast one does not. Subtraction cannot tell them from traps. With r = (n_i/N)², adding holes to the charge density changes the first integral to

(du/dx)² = 2F²/L², F² = eᵘ − 1 − u + r(e⁻ᵘ − 1 + u).

For u < 0, Q_s = √2 ε_sθF/L, and differentiation gives

C_s = ε_s/(√2 LF) · [1 − eᵘ + r(e⁻ᵘ − 1)].

The last term is the hole share. Divided by q, it is a false trap density

D_false = ε_s r(e⁻ᵘ − 1)/(√2 q L F).

In weak inversion, where F changes slowly, it grows by nearly a factor e for each θ of further bending, so this limit of the method is sharp. In strong inversion F grows as well, and the factor falls toward √e.

**A known distribution, recovered**

The test device has a 10 nm SiO₂ layer on silicon with N = 10¹⁶ cm⁻³ at 300 K. Relative permittivities 3.9 and 11.7 give C_ox = 345.31 nF/cm² and L = 40.9 nm. Rough values n_i = 10¹⁰ cm⁻³, σ = 10⁻¹⁵ cm² and v = 10⁷ cm/s are used, so φ_B = 0.357 V. Traps fill a 1.12 eV gap with the density

D = 10¹¹ cosh(E/0.15) + 10¹¹ exp[−(E + 0.05)²/(2·0.06²)] per cm² eV, with E in eV.

For a dense set of ψ the charges follow from F and from a numerical sum over trap energies; charge balance then gives V. The constant in Q_it is chosen so that the traps are neutral when filled up to midgap (donor-like below, acceptor-like above). All-acceptor or all-donor traps would shift the curves along V by about 0.15 V, so that V = −0.450 V would probe E = −0.12 or +0.12 eV. The slow capacitance is the change of gate charge between V − 5 mV and V + 5 mV, divided by 10 mV. The fast curve is taken at 1 MHz with the complex trap response. Its semiconductor part solves the linearized Poisson equation with electrons responding and holes frozen in place: with y = −L(dδψ/dx)/δψ, this is L dy/dx = y² − eᵘ, integrated numerically from y = 1 in the bulk, and C_s = ε_s y/L at the surface.

The extraction receives both curves every 10 mV from −1.8 to 1.8 V, together with C_ox, T, n_i and ε_s. It fits the depletion line where 1/X_HF² lies between 0.4 and 0.7 of its largest value. The fit returns N to within 0.01 %. Between E = −0.20 and +0.10 eV the bending is wrong by at most 0.03 mV. The fit spans E from about −0.23 to 0.00 eV. These figures depend on the fit range: 0.2 to 0.5 gives errors of about 1.1 % and 3 to 4 mV, and 0.6 to 0.9 gives about 0.4 % and 2 mV. If the holes keep their total number but redistribute during the fast cycle, the largest 1/X_HF² falls by 4.5 % and the bending error becomes 0.05 mV.

At V = −0.450 V the readings are C_LF = 62.993 and C_HF = 43.880 nF/cm². Removing the oxide,

X_LF = 62.993 · 345.31/(345.31 − 62.993) = 77.05 nF/cm²,

X_HF = 43.880 · 345.31/(345.31 − 43.880) = 50.27 nF/cm².

Their difference, 26.78 nF/cm², divided by q gives 1.67·10¹¹ per cm² eV, at E = 0.003 eV. The naive difference of 19.11 nF/cm² would give 1.19·10¹¹, which is 0.714 times the recovered value, as the series formula predicts.

Across the window, in units of 10¹¹ per cm² eV:

E (eV): true / averaged / recovered / corrected
−0.20: 2.073 / 2.241 / 2.247 / 2.073
−0.10: 1.937 / 1.931 / 1.931 / 1.935
−0.05: 2.056 / 1.911 / 1.911 / 2.019
0.00: 1.707 / 1.688 / 1.688 / 1.705
+0.05: 1.305 / 1.434 / 1.434 / 1.327
+0.10: 1.275 / 1.402 / 1.398 / 1.281

The recovered density follows the thermal average to about 0.3 %, but departs from the true density by up to 11 %. Thermal smearing is thus the main error here. It raises the cosh background by the factor 1.051 and flattens the hump, whose 60 meV width is comparable with the 47 meV kernel. The curvature correction reduces the largest error relative to the truth to 1.8 %. This figure is for noise-free curves, with the second derivative taken from a spline through the 10 mV points; random errors of 0.01 % in each reading raise it to roughly 8 %, and errors of 0.1 % make the corrected values far worse than the uncorrected ones. The near-perfect value at −0.20 eV involves cancellation. Applied to the exact thermal average, the correction stops slightly short of the true value, at 2.075. The small hole excess in the recovered value, about +0.006, grows roughly like exp(−E/θ), so the correction reverses its sign, to about −0.002.

**The two edges in numbers**

Scanning E in steps of 2.5 meV, the error relative to the thermal average first exceeds 5 % at −0.295 eV and at +0.183 eV. For this device only the middle of the gap is accessible. The limits depend on the device and the frequency: a tenfold smaller D moves the lower one to about −0.22 eV, and a 100 kHz signal moves the upper one to about 0.12 eV.

At E = 0.20 eV, ωτ = 27.4. The uniform law predicts a loss of arctan(27.4)/27.4 = 5.6 %; the extraction loses 9.5 %. The traps that follow lie around and above θ ln(6.28·10⁶/100) = 0.286 eV, where this D is larger than at the Fermi energy, so their share exceeds the uniform estimate. Repeating the fast curve at 10 MHz moves the upper limit to 0.240 eV. The shift, 57.5 meV on the 2.5 meV grid, is close to θ ln 10 and supports trap response as the cause; with the traps fully frozen no upper limit appears up to 0.4 eV. On a real wafer this test needs a correction for series resistance. A value of 0.026 Ω·cm² (0.5 Ω·cm silicon, 0.5 mm thick) moves the 1 MHz limit by less than 2 meV, but at 10 MHz it moves the apparent limit to 0.28 eV and raises the error in the test window to about 3 %.

For the lower edge, remove all traps from the device and repeat the extraction. At −0.26 eV it still reports 5.4·10⁹ per cm² eV; the hole formula gives 5.5·10⁹. Between −0.20 and +0.10 eV the false density stays below 6·10⁸.

**How measurement errors grow**

Since C_ox/(C_ox − C) = 1 + X/C_ox, differentiating X gives

∂X/∂C = (1 + X/C_ox)², ∂X/∂C_ox = −(X/C_ox)².

A thick oxide or a large X amplifies reading errors. In the row above, a 1 % gain error in C_LF alone shifts D by 5.9·10⁹ per cm² eV, or 3.5 %. A 1 % error in C_ox shifts it by only 0.4 %, mainly because (X/C_ox)² is small here; the errors in X_LF and X_HF also partly cancel. This is the effect at fixed V; in the full extraction the energy axis moves by about 1.6 meV as well, and D at E = 0 changes by 0.8 %.

Taking C_ox from the accumulation reading at +1.8 V is another tempting shortcut. In this model that reading is 0.966 C_ox, since the accumulation layer has a finite capacitance in series. In the same row the substitution raises X_LF − X_HF by 1.3 %. The full extraction also shifts the energy axis, and D at E = 0 changes by 2.8 %. With a rough conduction-band density of states of 3·10¹⁹ cm⁻³, the surface electron density there is about equal to it, so Boltzmann statistics are unreliable at that bias; Fermi–Dirac statistics turn the three figures into 0.961 C_ox, 1.5 % and 3.2 %. At the top of the test window the ratio is about 2·10⁻⁸.

**Beside a real Si/SiO₂ capacitor**

The parameters suit a thermally oxidized test capacitor with an imperfectly passivated interface. Well-passivated interfaces can reach roughly 10¹⁰ per cm² eV; there the same 1 % gain mismatch, about 4·10⁹, would be a large part of the answer. Real devices break the assumption of lateral uniformity. Averaging both curves over a Gaussian flat-band spread of 30 mV, with shifts of −52, 0 and +52 mV weighted 1/6, 2/3 and 1/6, changes the recovered D by up to 2.9 % in the test window. An n_i larger by 30 % moves the energy axis by −7 meV. The depletion fit also assumes doping uniform in depth, which thermal oxidation can spoil by redistributing dopants near the interface. In this model a donor excess that decays exponentially over 50 nm moves the energy axis by 9 meV if it is 30 % at the surface and by 29 meV if it is 100 %. D at a given E is then off by up to 4 % and 16 %, while the fitted N changes by less than 2 %. The midgap relaxation time is at most 10 ms for the assumed σ, and 100 ms if σ is ten times smaller. Below midgap the demand grows quickly: at E = −0.20 eV, 1/(σv n_s) is 23 s, and with hole capture at the same σ the interface charge still takes about 2 s to settle unless generation in the depletion layer supplies holes faster. With the interface as the only source of holes, this time constant grows to about 8 s at −0.24 eV, about 80 s at −0.30 eV near the lower limit found above, and about 10⁶ s at −1.8 V, where a real measurement must rely on another supply of holes. The synthetic slow curve assumes full equilibrium at every bias.

The largest oxide field in the sweep is 1.6 MV/cm, well below the rough 10 MV/cm at which good thermal oxide breaks down. A semiclassical barrier estimate, with a 3.1 eV barrier and half the free-electron mass, gives a tunnelling probability of about 3·10⁻⁴⁸. An oxide of one or two nanometres would be different: leakage can then swamp the slow displacement current. Apart from the single estimate given for series resistance, that resistance, traps inside the oxide and quantum confinement are absent from both the synthetic curves and the extraction, so the agreement found here says nothing about their effect.

Numbers in the example were calculated in double precision.
